# The Cole-Cole exponent from the height of a loss peak: test program

```python
# Result under test: for Cole-Cole relaxation
#   eps(omega) = eps_inf + strength / (1 + (i omega tau)^beta), 0 < beta <= 1,
# the loss peak divided by the strength, r, fixes the exponent:
#   beta = (4/pi) arctan(2 r).
# Convention: eps = eps' - i eps''. Symbol x = ln(omega tau).
# gamma is a second exponent (Havriliak-Negami law); gamma = 1 is Cole-Cole.
import numpy as np
from scipy.constants import epsilon_0, k as k_B, e as q_e, c as c_light
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def response(x, beta, gamma=1.0):
    """(eps - eps_inf)/strength, directly from the complex definition."""
    return (1 + np.exp(beta * (x + 0.5j * np.pi))) ** (-gamma)


def loss(x, beta, gamma=1.0):
    return -response(x, beta, gamma).imag


def numerical_peak(beta, gamma=1.0):
    """Position and height of the loss maximum, found by search."""
    found = minimize_scalar(lambda x: -loss(x, beta, gamma),
                            bounds=(-6, 7), method="bounded",
                            options={"xatol": 1e-10})
    return found.x, -found.fun


def exponent_from_ratio(r):
    return 4 / np.pi * np.arctan(2 * r)


def width_decades(beta):
    return (2 * np.arccosh(2 + np.cos(np.pi * beta / 2))
            / (beta * np.log(10)))


def numerical_exponent(r, gamma=1.0):
    """Exponent whose searched peak height equals r."""
    return brentq(lambda b: numerical_peak(b, gamma)[1] - r, 0.1, 1.0,
                  xtol=1e-13)


# --- Tests of the closed forms against the complex definition ---
for beta in (0.2, 0.484, 0.75, 1.0):
    theta = np.pi * beta / 2
    for x in (-7.0, -1.3, 0.4, 5.0):
        denominator = np.cosh(beta * x) + np.cos(theta)
        assert abs(loss(x, beta) - 0.5 * np.sin(theta) / denominator) < 1e-12
        storage = 0.5 * (1 - np.sinh(beta * x) / denominator)
        assert abs(response(x, beta).real - storage) < 1e-12
    x_peak, height = numerical_peak(beta)
    # A flat maximum is located only to about the root of machine precision.
    assert abs(x_peak) < 1e-5
    assert abs(height - 0.5 * np.tan(np.pi * beta / 4)) < 1e-11
    # The area over ln(omega) does not depend on the exponent.
    area = sum(quad(loss, a, b, args=(beta,), limit=300)[0]
               for a, b in ((-50 / beta, 0), (0, 50 / beta)))
    assert abs(area - np.pi / 2) < 1e-7
    right = brentq(lambda x: loss(x, beta) - height / 2, 0, 60)
    left = brentq(lambda x: loss(x, beta) - height / 2, -60, 0)
    assert abs((right - left) / np.log(10) - width_decades(beta)) < 1e-8

# --- The inversion, by formula and by search ---
ratio = 0.20
beta = exponent_from_ratio(ratio)
beta_search = numerical_exponent(ratio)
assert abs(beta - beta_search) < 1e-9
assert abs(beta - 0.48) < 0.01
slope = 8 / np.pi / (1 + 4 * ratio**2)
step = 1e-3
slope_search = (numerical_exponent(ratio + step)
                - numerical_exponent(ratio - step)) / (2 * step)
assert abs(slope - slope_search) < 1e-4   # finite-difference error
beta_low, beta_high = exponent_from_ratio(np.array([0.195, 0.205]))

# --- Example: rough values for a moist porous organosilicate film ---
eps_inf, strength, peak_loss = 2.7, 0.30, 0.060
f_peak, temperature = 1.0e4, 300.0            # Hz, K
thickness, area_pad = 200e-9, 1e-7            # m, m^2
assert abs(peak_loss / strength - ratio) < 1e-12
omega = 2 * np.pi * f_peak
tau = 1 / omega
eps_peak = eps_inf + strength * response(0.0, beta)
tan_delta = -eps_peak.imag / eps_peak.real
assert abs(-eps_peak.imag - peak_loss) < 1e-12

# Finite frequency window: only part of the strength is seen.
f_low, f_high = 20.0, 1.0e6                   # Hz


def seen_fraction(f_centre):
    return (response(np.log(f_low / f_centre), beta).real
            - response(np.log(f_high / f_centre), beta).real)


fraction = seen_fraction(f_peak)
beta_window = exponent_from_ratio(ratio / fraction)
assert fraction < 1 and beta_window > beta
half_span = brentq(lambda x: response(-x, beta).real
                   - response(x, beta).real - 0.99, 0, 40) / np.log(10)

# Skewed peak of the same height.
gamma_skew = 0.8
beta_skew = numerical_exponent(ratio, gamma_skew)
assert beta_skew > beta

# Direct-current conduction adds sigma/(omega eps0) to the loss.
sigma = 1e-10                                 # S/m
cond_peak = sigma / (omega * epsilon_0)
cond_low = sigma / (2 * np.pi * f_low * epsilon_0)
dipole_low = strength * loss(np.log(f_low / f_peak), beta)
shift_cond = exponent_from_ratio((peak_loss + cond_peak) / strength) - beta

# Electrode resistance in series with the film.
resistance = 100.0                            # ohm
c_empty = epsilon_0 * area_pad / thickness
impedance = resistance + 1 / (1j * omega * c_empty * eps_peak)
eps_apparent = 1 / (1j * omega * c_empty * impedance)
extra_series = -eps_apparent.imag - peak_loss
shift_series = exponent_from_ratio(-eps_apparent.imag / strength) - beta

# Field saturation of a free dipole: relative loss of response y^2/15.
y_test = 0.1
langevin = 1 / np.tanh(y_test) - 1 / y_test
assert abs(3 * langevin / y_test - (1 - y_test**2 / 15)) < 2e-6
voltage, dipole_debye = 0.1, 1.85             # V, debye
field = voltage / thickness
y = dipole_debye * 1e-21 / c_light * field / (k_B * temperature)
breakdown = 5.0                               # MV/cm, rough

# Temperature of use: the peak moves by an Arrhenius factor.
activation, t_use = 0.5, 378.0                # eV, K
f_use = f_peak * np.exp(activation * q_e / k_B
                        * (1 / temperature - 1 / t_use))
fraction_use = seen_fraction(f_use)
beta_use = exponent_from_ratio(ratio / fraction_use)
assert beta_use > beta_window

print(f"peak loss / strength, r = {ratio:.2f}")
print(f"arctan(2r) = {np.arctan(2 * ratio):.5f} rad")
print(f"exponent beta, formula = {beta:.5f}")
print(f"exponent beta, numerical search = {beta_search:.5f}")
print(f"alpha = 1 - beta = {1 - beta:.5f}")
print(f"d beta / d r = {slope:.3f}")
print(f"beta for r = 0.195 and 0.205: {beta_low:.4f}, {beta_high:.4f}")
print(f"full width at half height = {width_decades(beta):.3f} decades")
print(f"Debye full width = {width_decades(1.0):.3f} decades")
print(f"Debye peak / strength = {numerical_peak(1.0)[1]:.3f}")
print("-- example film (rough values) --")
print(f"eps_inf = {eps_inf:.2f}, strength = {strength:.2f}")
print(f"peak loss = {peak_loss:.3f}")
print(f"Debye peak loss, same strength = "
      f"{strength * numerical_peak(1.0)[1]:.3f}")
print(f"peak frequency = {f_peak / 1e3:.1f} kHz at {temperature:.0f} K")
print(f"tau = {tau * 1e6:.2f} us")
print(f"eps' at peak = {eps_peak.real:.3f}")
print(f"tan delta at peak frequency = {tan_delta:.5f}")
print("-- neglected effects --")
print(f"window = {f_low:.0f} Hz to {f_high / 1e6:.0f} MHz")
print(f"fraction of strength seen = {fraction:.4f}")
print(f"apparent r in window = {ratio / fraction:.4f}")
print(f"apparent beta in window = {beta_window:.4f}")
print(f"span for 99% of strength = {half_span:.2f} decades each side")
print(f"skewed law, second exponent = {gamma_skew:.1f}")
print(f"first exponent for same r, skewed law = {beta_skew:.4f}")
print(f"dc conductivity = {sigma / 100:.1e} S/cm")
print(f"conduction loss at peak frequency = {cond_peak:.2e}")
print(f"beta shift from conduction = {shift_cond:.5f}")
print(f"conduction loss at 20 Hz = {cond_low:.4f}")
print(f"dipolar loss at 20 Hz = {dipole_low:.4f}")
print(f"thickness = {thickness * 1e9:.0f} nm, "
      f"pad area = {area_pad * 1e4:.1e} cm2")
print(f"series resistance = {resistance:.0f} ohm")
print(f"capacitance at peak = {c_empty * eps_peak.real * 1e12:.2f} pF")
print(f"extra loss from series resistance = {extra_series:.2e}")
print(f"beta shift from series resistance = {shift_series:.5f}")
print(f"test voltage amplitude = {voltage:.1f} V")
print(f"field = {field / 1e8:.4f} MV/cm")
print(f"field / rough breakdown field ({breakdown:.0f} MV/cm) = "
      f"{field / 1e8 / breakdown:.1e}")
print(f"water dipole (rough) = {dipole_debye:.2f} debye")
print(f"dipole energy / kT = {y:.2e}")
print(f"relative saturation = {y**2 / 15:.1e}")
print(f"activation energy (assumed) = {activation:.1f} eV")
print(f"peak frequency at {t_use:.0f} K = {f_use / 1e3:.0f} kHz")
print(f"fraction of strength seen at {t_use:.0f} K = {fraction_use:.4f}")
print(f"apparent beta at {t_use:.0f} K = {beta_use:.4f}")
print("OK")
```

Running it gives:

```
peak loss / strength, r = 0.20
arctan(2r) = 0.38051 rad
exponent beta, formula = 0.48448
exponent beta, numerical search = 0.48448
alpha = 1 - beta = 0.51552
d beta / d r = 2.195
beta for r = 0.195 and 0.205: 0.4735, 0.4954
full width at half height = 2.976 decades
Debye full width = 1.144 decades
Debye peak / strength = 0.500
-- example film (rough values) --
eps_inf = 2.70, strength = 0.30
peak loss = 0.060
Debye peak loss, same strength = 0.150
peak frequency = 10.0 kHz at 300 K
tau = 15.92 us
eps' at peak = 2.850
tan delta at peak frequency = 0.02105
-- neglected effects --
window = 20 Hz to 1 MHz
fraction of strength seen = 0.8880
apparent r in window = 0.2252
apparent beta in window = 0.5389
span for 99% of strength = 4.46 decades each side
skewed law, second exponent = 0.8
first exponent for same r, skewed law = 0.5206
dc conductivity = 1.0e-12 S/cm
conduction loss at peak frequency = 1.80e-04
beta shift from conduction = 0.00131
conduction loss at 20 Hz = 0.0899
dipolar loss at 20 Hz = 0.0095
thickness = 200 nm, pad area = 1.0e-03 cm2
series resistance = 100 ohm
capacitance at peak = 12.62 pF
extra loss from series resistance = 2.26e-04
beta shift from series resistance = 0.00165
test voltage amplitude = 0.1 V
field = 0.0050 MV/cm
field / rough breakdown field (5 MV/cm) = 1.0e-03
water dipole (rough) = 1.85 debye
dipole energy / kT = 7.45e-04
relative saturation = 3.7e-08
activation energy (assumed) = 0.5 eV
peak frequency at 378 K = 541 kHz
fraction of strength seen at 378 K = 0.5802
apparent beta at 378 K = 0.7685
OK
```
